# Orientation-averaged Raman depolarization and its three-quarters bound in polycrystalline hafnia: verification in Python

```python
# Result under test: for randomly oriented grains with a symmetric Raman tensor T,
#   <|g.T.e|^2> = |a|^2 c^2 + G (3 + c^2)/45,  c = g.e (g, e real),
#   rho = I_perp/I_par = 3 G/(45 |a|^2 + 4 G) <= 3/4,
# a = trace(T)/3, G = gamma^2 = (3/2) Tr(B B^dagger), B = T - a*identity.
# Lab axes: X = incident polarization, Y = crossed analyser, Z = film normal.
# Tensor elements are in relative units; intensities are in their squares.
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)
identity = np.eye(3)

# Product quadrature over all rotations (ZYZ Euler angles).
n_angle = 12
angles = 2*np.pi*np.arange(n_angle)/n_angle
nodes, node_weights = np.polynomial.legendre.leggauss(10)
rotations, weights = [], []


def rot_z(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


for x, wx in zip(nodes, node_weights):
    s = np.sqrt(1 - x*x)
    tilt = np.array([[x, 0, s], [0, 1, 0], [-s, 0, x]])
    for first in angles:
        for last in angles:
            rotations.append(rot_z(first) @ tilt @ rot_z(last))
            weights.append(wx/(2*n_angle**2))
rotations, weights = np.array(rotations), np.array(weights)
cos_tilt = rotations[:, 2, 2]  # crystal polar axis against film normal


def lab_tensors(tensor):
    return rotations @ tensor @ rotations.transpose(0, 2, 1)


def averaged_intensities(tensor, extra_weight=1.0):
    lab = lab_tensors(tensor)
    w = weights*extra_weight
    return (np.sum(w*abs(lab[:, 0, 0])**2),
            np.sum(w*abs(lab[:, 1, 0])**2))


def ratio_from_average(tensor, extra_weight=1.0):
    parallel, crossed = averaged_intensities(tensor, extra_weight)
    return crossed/parallel


def invariants(tensor):
    mean = np.trace(tensor)/3
    traceless = tensor - mean*identity
    return mean, 1.5*np.sum(abs(traceless)**2)


def ratio_formula(tensor):
    mean, gamma2 = invariants(tensor)
    return 3*gamma2/(45*abs(mean)**2 + 4*gamma2)


def random_symmetric():
    m = rng.normal(size=(3, 3))
    return (m + m.T)/2


# Full fourth-rank average, general polarization law, and ratio.
for _ in range(5):
    tensor = random_symmetric()
    mean, gamma2 = invariants(tensor)
    lab = lab_tensors(tensor)
    fourth = np.einsum('n,nij,nkl->ijkl', weights, lab, lab)
    d_ijkl = np.einsum('ij,kl->ijkl', identity, identity)
    d_ikjl = np.einsum('ik,jl->ijkl', identity, identity)
    d_iljk = np.einsum('il,jk->ijkl', identity, identity)
    predicted = mean**2*d_ijkl + gamma2/15*(d_ikjl + d_iljk - 2*d_ijkl/3)
    assert np.allclose(fourth, predicted, atol=1e-11)
    assert np.isclose(fourth[0, 0, 0, 0], fourth[0, 0, 1, 1]
                      + fourth[0, 1, 0, 1] + fourth[0, 1, 1, 0])
    g, e = rng.normal(size=(2, 3))
    g, e = g/np.linalg.norm(g), e/np.linalg.norm(e)
    direct = np.sum(weights*np.einsum('i,nij,j->n', g, lab, e)**2)
    c2 = (g @ e)**2
    assert np.isclose(direct, mean**2*c2 + gamma2*(3 + c2)/45)
    complex_tensor = tensor + 1j*random_symmetric()
    assert np.isclose(ratio_from_average(complex_tensor),
                      ratio_formula(complex_tensor))

# Search for a violation of the bound, using only the orientation average.
scan, traceless_scan = [], []
for _ in range(300):
    tensor = random_symmetric()
    scan.append(ratio_from_average(tensor))
    traceless_scan.append(ratio_from_average(
        tensor - np.trace(tensor)/3*identity))
assert max(scan) <= 0.75 + 1e-12
assert np.allclose(traceless_scan, 0.75, atol=1e-11)
assert ratio_from_average(identity) < 1e-20

# Chosen model tensors for the mm2 point group.
a1_tensor = np.diag([1.0, 0.6, 2.0])
xy_element = 0.5
a2_tensor = np.zeros((3, 3))
a2_tensor[0, 1] = a2_tensor[1, 0] = xy_element
traceless_a1 = np.diag([1.0, 0.6, -1.6])
mean, gamma2 = invariants(a1_tensor)
i_par, i_perp = averaged_intensities(a1_tensor)
rho = i_perp/i_par
assert np.isclose(i_par, mean**2 + 4*gamma2/45)
assert np.isclose(i_perp, gamma2/15)
assert np.isclose(rho, ratio_formula(a1_tensor))
recovered = np.sqrt(45*rho/(3 - 4*rho))
assert np.isclose(recovered, np.sqrt(gamma2)/abs(mean))
a2_par, a2_perp = averaged_intensities(a2_tensor)
rho_a2 = a2_perp/a2_par
rho_traceless_a1 = ratio_from_average(traceless_a1)
for i, j in [(0, 1), (0, 2), (1, 2)]:
    off_diagonal = np.zeros((3, 3))
    off_diagonal[i, j] = off_diagonal[j, i] = 1
    assert np.isclose(ratio_from_average(off_diagonal), 0.75)
assert np.isclose(rho_traceless_a1, 0.75)


# Natural light travels along Y; scattered light travels along X.
def natural_ratio(tensor):
    squared = lab_tensors(tensor)**2
    top = np.sum(weights*(squared[:, 1, 2] + squared[:, 1, 0]))
    bottom = np.sum(weights*(squared[:, 2, 2] + squared[:, 2, 0]))
    return top/bottom


natural_a1, natural_a2 = natural_ratio(a1_tensor), natural_ratio(a2_tensor)
assert np.isclose(natural_a1, 2*rho/(1 + rho))
assert np.isclose(natural_a2, 6/7)

# Rough device and optical inputs.
wavelength_nm, thickness_nm = 532.0, 10.0
grain_nm, spot_nm = 15.0, 1000.0
aperture, film_index = 0.9, 2.1
gap_ev, phonon_cm = 5.7, 400.0
birefringence = 0.1
texture_order, field_factor = 0.2, 0.2

# Finite number of equal grains in a uniformly lit spot.
grain_count = int(round((spot_nm/grain_nm)**2))
lab = lab_tensors(a1_tensor)
residual = lab[:, 0, 1]**2 - rho*lab[:, 0, 0]**2
sigma_rho = np.sqrt(np.sum(weights*residual**2)/grain_count)/i_par
film_count = 300
total = film_count*grain_count
u = rng.normal(size=(total, 3))
u /= np.linalg.norm(u, axis=1)[:, None]
v = rng.normal(size=(total, 3))
v -= np.sum(u*v, axis=1)[:, None]*u
v /= np.linalg.norm(v, axis=1)[:, None]
tu = u @ a1_tensor
amp_par, amp_perp = np.sum(tu*u, axis=1), np.sum(tu*v, axis=1)
film_par = np.mean(amp_par.reshape(film_count, -1)**2, axis=1)
film_perp = np.mean(amp_perp.reshape(film_count, -1)**2, axis=1)
sigma_simulated = np.std(film_perp/film_par, ddof=1)
# Sampling error of a standard deviation from 300 films is about 4 percent.
assert abs(sigma_simulated/sigma_rho - 1) < 0.18

# Independent phonon phases against phase-locked grains.
group = 50
usable = total//group*group
p = amp_par[:usable].reshape(-1, group)
q = amp_perp[:usable].reshape(-1, group)
phase = np.exp(2j*np.pi*rng.random(p.shape))
rho_random_phase = (np.mean(abs(np.sum(q*phase, axis=1))**2)
                    / np.mean(abs(np.sum(p*phase, axis=1))**2))
rho_locked = np.mean(np.sum(q, axis=1)**2)/np.mean(np.sum(p, axis=1)**2)
locked_formula = (gamma2/15)/(group*mean**2 + 4*gamma2/45)
# About 27000 groups give sampling errors near one percent.
assert abs(rho_random_phase/rho - 1) < 0.07
assert abs(rho_locked/locked_formula - 1) < 0.06

# Fibre texture; texture_order is the mean P2 of the polar-axis tilt.
texture = 1 + 5*texture_order*(3*cos_tilt**2 - 1)/2
assert texture.min() > 0
assert np.isclose(np.sum(weights*texture*(3*cos_tilt**2 - 1)/2),
                  texture_order)
texture_a1 = ratio_from_average(a1_tensor, texture)
texture_a2 = ratio_from_average(a2_tensor, texture)
assert np.isclose(texture_a2,
                  (21 + 30*texture_order)/(28 + 20*texture_order))
assert texture_a2 > 0.75

# High-aperture polarization, integrated over focusing and collection cones.
# Reflections at the film surfaces are neglected; for a 10 nm film directly on
# silicon they make the aperture effect on the A1 ratio about eight times
# larger, raising that ratio to about 0.14.
cone_angle = np.arcsin(aperture/film_index)
cone_cos = (1 + np.cos(cone_angle))/2 + (1 - np.cos(cone_angle))/2*nodes
pupil_x, pupil_y = np.zeros((3, 3)), np.zeros((3, 3))
for ct, wt in zip(cone_cos, node_weights/2):
    st = np.sqrt(1 - ct*ct)
    for phi in angles:
        c, s = np.cos(phi), np.sin(phi)
        theta_hat = np.array([ct*c, ct*s, -st])
        phi_hat = np.array([-s, c, 0])
        field_x = c*theta_hat - s*phi_hat
        field_y = s*theta_hat + c*phi_hat
        pupil_x += wt/n_angle*np.outer(field_x, field_x)
        pupil_y += wt/n_angle*np.outer(field_y, field_y)


def aperture_ratio(tensor):
    lab = lab_tensors(tensor)
    direct, formula = [], []
    mean, gamma2 = invariants(tensor)
    for analyser in (pupil_x, pupil_y):
        product = lab @ pupil_x @ lab @ analyser
        direct.append(np.sum(weights*np.trace(product, axis1=1, axis2=2)))
        c2 = np.trace(pupil_x @ analyser)
        formula.append(mean**2*c2 + gamma2*(3 + c2)/45)
    assert np.allclose(direct, formula)
    return direct[1]/direct[0]


aperture_a1, aperture_a2 = aperture_ratio(a1_tensor), aperture_ratio(a2_tensor)

# Simplified macroscopic-field correction for the polar A1 phonon.
# Only the field along the polar axis is kept; the omitted components enter at
# the same order and can enlarge the shift or reverse its sign.
field_plus = ratio_from_average(a1_tensor, (1 + field_factor*cos_tilt**2)**2)
field_minus = ratio_from_average(a1_tensor, (1 - field_factor*cos_tilt**2)**2)

# Off-resonance bound on antisymmetry for two electronic states with transition
# dipoles along x and y, coupled by the phonon only to each other.
ev = const.electron_volt
laser_ev = const.h*const.c/(wavelength_nm*1e-9)/ev
phonon_ev = const.h*const.c*phonon_cm*100/ev
antisymmetry = phonon_ev/(2*(gap_ev - laser_ev))
for upper_ev in np.linspace(gap_ev, 50, 100):
    scattered_ev = laser_ev - phonon_ev
    order_1 = 1/((gap_ev - laser_ev)*(upper_ev - scattered_ev))
    order_2 = 1/((upper_ev - laser_ev)*(gap_ev - scattered_ev))
    assert abs(order_1 - order_2)/(order_1 + order_2) < antisymmetry
twist = np.zeros((3, 3))
twist[0, 1], twist[1, 0] = xy_element, -xy_element
antisymmetric_shift = ratio_from_average(
    a2_tensor + antisymmetry*twist) - rho_a2
assert np.isclose(antisymmetric_shift, 1.25*antisymmetry**2, rtol=1e-6)
axial = rng.normal(size=3)
mixed = a1_tensor + np.array([[0, -axial[2], axial[1]],
                             [axial[2], 0, -axial[0]],
                             [-axial[1], axial[0], 0]])
assert np.isclose(averaged_intensities(mixed)[1],
                  gamma2/15 + axial @ axial/3)
assert ratio_from_average(a2_tensor + twist) > 0.75

# Retardation leakage of an isotropic Raman signal from the bottom of the film.
# The index anisotropy also changes the field inside small grains; that larger
# effect on the A1 ratio is not included.
retardation = 4*np.pi*birefringence*thickness_nm/wavelength_nm
leaks = []
for angle in angles:
    turn = rot_z(angle)[:2, :2]
    jones = turn @ np.diag(np.exp([0.5j*retardation, -0.5j*retardation])) @ turn.T
    leaks.append(abs(jones[1, 0])**2)
birefringent_leak = np.mean(leaks)
assert np.isclose(birefringent_leak, np.sin(retardation/2)**2/2)


def stokes_factor(temperature):
    return 1/(1 - np.exp(-phonon_ev*ev/(const.k*temperature)))


print('A1 diagonal (relative units):', np.diag(a1_tensor))
print(f'A2 xy element (relative units): {xy_element:.2f}')
print(f'A1 mean a (relative units): {mean:.4f}')
print(f'A1 gamma^2 (relative units squared): {gamma2:.4f}')
print(f'A1 parallel intensity (relative units squared): {i_par:.5f}')
print(f'A1 crossed intensity (relative units squared): {i_perp:.5f}')
print(f'A1 rho (dimensionless): {rho:.5f}')
print(f'A1 recovered gamma/|a| (dimensionless): {recovered:.5f}')
print(f'A2 parallel intensity (relative units squared): {a2_par:.5f}')
print(f'A2 crossed intensity (relative units squared): {a2_perp:.5f}')
print(f'A2 rho (dimensionless): {rho_a2:.5f}')
print('Traceless A1 diagonal (relative units):', np.diag(traceless_a1))
print(f'Traceless A1 rho (dimensionless): {rho_traceless_a1:.5f}')
print(f'Largest rho in 300 random tensors (dimensionless): {max(scan):.5f}')
print(f'Natural-light ratio, A1 (dimensionless): {natural_a1:.5f}')
print(f'Natural-light ratio, A2 (dimensionless): {natural_a2:.5f}')
print(f'Laser wavelength (nm): {wavelength_nm:.0f}')
print(f'Film thickness (nm): {thickness_nm:.0f}')
print(f'Grain diameter, rough (nm): {grain_nm:.0f}')
print(f'Spot diameter, rough (nm): {spot_nm:.0f}')
print(f'Grains in spot (count): {grain_count}')
print(f'A1 rho standard deviation, formula (dimensionless): {sigma_rho:.6f}')
print(f'A1 rho standard deviation, simulated (dimensionless): {sigma_simulated:.6f}')
print(f'Grains per phase-test group (count): {group}')
print(f'A1 rho, random phases (dimensionless): {rho_random_phase:.5f}')
print(f'A1 rho, locked phases (dimensionless): {rho_locked:.5f}')
print(f'Texture order S, assumed (dimensionless): {texture_order:.2f}')
print(f'A1 rho with texture (dimensionless): {texture_a1:.5f}')
print(f'A2 rho with texture (dimensionless): {texture_a2:.5f}')
print(f'Objective numerical aperture (dimensionless): {aperture:.2f}')
print(f'Film refractive index, rough (dimensionless): {film_index:.2f}')
print(f'Cone half-angle in film (degrees): {np.degrees(cone_angle):.2f}')
print(f'A1 rho with aperture, no reflections (dimensionless): {aperture_a1:.5f}')
print(f'A2 rho with aperture, no reflections (dimensionless): {aperture_a2:.5f}')
print(f'Polar-field factor magnitude, assumed (dimensionless): {field_factor:.2f}')
print(f'A1 rho, positive polar-field factor (dimensionless): {field_plus:.5f}')
print(f'A1 rho, negative polar-field factor (dimensionless): {field_minus:.5f}')
print(f'Band gap, rough (eV): {gap_ev:.2f}')
print(f'Laser photon energy (eV): {laser_ev:.4f}')
print(f'Phonon wavenumber, rough (cm^-1): {phonon_cm:.0f}')
print(f'Phonon energy (eV): {phonon_ev:.5f}')
print(f'Antisymmetric/symmetric bound, two-state model (dimensionless): {antisymmetry:.5f}')
print(f'A2 rho shift at that bound (dimensionless): {antisymmetric_shift:.3e}')
print(f'Grain birefringence, rough (dimensionless): {birefringence:.2f}')
print(f'Round-trip retardation (rad): {retardation:.5f}')
print(f'Crossed leakage from retardation alone (dimensionless): {birefringent_leak:.3e}')
for temperature in (300, 358):
    print(f'Stokes Bose factor at {temperature} K (dimensionless): '
          f'{stokes_factor(temperature):.4f}')
print('finished without a failed check')
```

Output:

```
A1 diagonal (relative units): [1.  0.6 2. ]
A2 xy element (relative units): 0.50
A1 mean a (relative units): 1.2000
A1 gamma^2 (relative units squared): 1.5600
A1 parallel intensity (relative units squared): 1.57867
A1 crossed intensity (relative units squared): 0.10400
A1 rho (dimensionless): 0.06588
A1 recovered gamma/|a| (dimensionless): 1.04083
A2 parallel intensity (relative units squared): 0.06667
A2 crossed intensity (relative units squared): 0.05000
A2 rho (dimensionless): 0.75000
Traceless A1 diagonal (relative units): [ 1.   0.6 -1.6]
Traceless A1 rho (dimensionless): 0.75000
Largest rho in 300 random tensors (dimensionless): 0.74998
Natural-light ratio, A1 (dimensionless): 0.12361
Natural-light ratio, A2 (dimensionless): 0.85714
Laser wavelength (nm): 532
Film thickness (nm): 10
Grain diameter, rough (nm): 15
Spot diameter, rough (nm): 1000
Grains in spot (count): 4444
A1 rho standard deviation, formula (dimensionless): 0.001137
A1 rho standard deviation, simulated (dimensionless): 0.001167
Grains per phase-test group (count): 50
A1 rho, random phases (dimensionless): 0.06596
A1 rho, locked phases (dimensionless): 0.00147
Texture order S, assumed (dimensionless): 0.20
A1 rho with texture (dimensionless): 0.05756
A2 rho with texture (dimensionless): 0.84375
Objective numerical aperture (dimensionless): 0.90
Film refractive index, rough (dimensionless): 2.10
Cone half-angle in film (degrees): 25.38
A1 rho with aperture, no reflections (dimensionless): 0.07489
A2 rho with aperture, no reflections (dimensionless): 0.76796
Polar-field factor magnitude, assumed (dimensionless): 0.20
A1 rho, positive polar-field factor (dimensionless): 0.06400
A1 rho, negative polar-field factor (dimensionless): 0.06784
Band gap, rough (eV): 5.70
Laser photon energy (eV): 2.3305
Phonon wavenumber, rough (cm^-1): 400
Phonon energy (eV): 0.04959
Antisymmetric/symmetric bound, two-state model (dimensionless): 0.00736
A2 rho shift at that bound (dimensionless): 6.770e-05
Grain birefringence, rough (dimensionless): 0.10
Round-trip retardation (rad): 0.02362
Crossed leakage from retardation alone (dimensionless): 6.974e-05
Stokes Bose factor at 300 K (dimensionless): 1.1721
Stokes Bose factor at 358 K (dimensionless): 1.2506
finished without a failed check
```
